# Carbon on nitrogen and gallium sites in GaN at equilibrium, part 1

(Sections cited here and not found follow in the second part.)

## Part one: two derivations of the charged ratio

### Definitions and conventions

Consider a GaN crystal with \(M\) gallium sites and \(M\) nitrogen sites. Carbon can replace either host atom. On a nitrogen site it is an acceptor, with the charged state \(\mathrm{C_N^-}\). On a gallium site it is a donor, with the charged state \(\mathrm{C_{Ga}^+}\). The quantity sought is

\[
R=\frac{[\mathrm{C_N^-}]}{[\mathrm{C_{Ga}^+}]},
\]

where square brackets denote number densities. Neutral carbon is allowed to be present, but \(R\) does not count it.

Energies are in eV, \(k\) is Boltzmann's constant and \(T\) is the temperature at which atoms can still change sites. The Fermi level \(E_F\) is measured from the valence-band edge, and so are all other electron energies. The chemical potentials of the atoms are \(\mu_{\rm Ga}\), \(\mu_{\rm N}\) and \(\mu_{\rm C}\).

Each site contributes a free energy to the crystal: \(E_{\rm Ga}\) or \(E_{\rm N}\) when its own host atom sits there, \(E_D\) when a gallium site holds \(\mathrm{C_{Ga}^+}\), and \(E_A\) when a nitrogen site holds \(\mathrm{C_N^-}\). These are free energies because the sum over lattice vibrations has already been carried out for each arrangement of atoms. The separate values have no meaning of their own. What counts is a difference such as \(E_A-E_{\rm N}\), the free energy of a crystal with one nitrogen atom replaced by \(\mathrm{C_N^-}\), less that of the perfect crystal.

Three assumptions enter here. The site contributions add, so that the centres do not interact. Both charged centres have closed electron shells, so each has one electronic state. The Fermi level is given; what fixes it is the subject of part two.

The result to be derived is, for dilute carbon,

\[
R=\exp\!\left(\frac{2E_F-W}{kT}\right),
\tag{1}
\]

\[
W=(E_A-E_{\rm N}+\mu_{\rm N})-(E_D-E_{\rm Ga}+\mu_{\rm Ga}).
\tag{2}
\]

The carbon chemical potential is absent. The independence holds at fixed \(E_F\), \(T\) and \(\mu_{\rm N}-\mu_{\rm Ga}\), and these conditions belong to the statement. A change of carbon supply that also moves the Fermi level does change \(R\).

### First derivation: a crystal open to carbon

Let the crystal exchange gallium, nitrogen, carbon and electrons with large reservoirs. A microstate with free energy \(F\), atom numbers \(N_i\) and \(n_e\) electrons in excess of neutrality has the statistical weight

\[
w=\exp\!\left[-\frac{F-\sum_i\mu_iN_i-E_Fn_e}{kT}\right].
\tag{3}
\]

The reason is that the reservoirs have given up these atoms and electrons. The cost to crystal and reservoirs together is the bracketed numerator, and the number of reservoir states falls exponentially with it.

The electron count needs care with signs. A centre of charge \(q\), in units of the elementary charge, has \(n_e=-q\). For \(\mathrm{C_N^-}\), \(n_e=+1\), and the term \(-E_Fn_e\) lowers the cost by \(E_F\). For \(\mathrm{C_{Ga}^+}\), \(n_e=-1\), and the cost rises by \(E_F\).

Since \(F\), the atom numbers and \(n_e\) are all sums over sites, the weight (3) is a product of one factor per site. The sum over all microstates is then a product of single-site sums, and the sites are statistically independent. On a gallium site, the factors for the host atom and for the charged donor are

\[
e^{-(E_{\rm Ga}-\mu_{\rm Ga})/kT},\qquad
e^{-(E_D-\mu_{\rm C}+E_F)/kT}.
\]

The probability of each state is its factor divided by the single-site sum. That sum also contains neutral carbon, but it cancels when one probability is divided by the other:

\[
\frac{P(\mathrm{C_{Ga}^+})}{P(\mathrm{Ga})}=e^{-G_D/kT},
\qquad
G_D=E_D-E_{\rm Ga}+\mu_{\rm Ga}-\mu_{\rm C}+E_F .
\tag{4}
\]

On a nitrogen site the two factors are

\[
e^{-(E_{\rm N}-\mu_{\rm N})/kT},\qquad
e^{-(E_A-\mu_{\rm C}-E_F)/kT},
\]

and their quotient gives

\[
\frac{P(\mathrm{C_N^-})}{P(\mathrm{N})}=e^{-G_A/kT},
\qquad
G_A=E_A-E_{\rm N}+\mu_{\rm N}-\mu_{\rm C}-E_F .
\tag{5}
\]

\(G_D\) and \(G_A\) are the formation free energies of the two centres. Each contains \(-\mu_{\rm C}\), because each centre takes one carbon atom from the reservoir. In the difference this term cancels, while the two Fermi-level terms, being of opposite sign, add:

\[
\begin{aligned}
G_A-G_D
&=(E_A-E_{\rm N}+\mu_{\rm N})-(E_D-E_{\rm Ga}+\mu_{\rm Ga})\\
&\quad-\mu_{\rm C}+\mu_{\rm C}-E_F-E_F\\
&=W-2E_F .
\end{aligned}
\]

Dividing (5) by (4) therefore gives

\[
\frac{P(\mathrm{C_N^-})/P(\mathrm{N})}{P(\mathrm{C_{Ga}^+})/P(\mathrm{Ga})}
=e^{(2E_F-W)/kT}.
\tag{6}
\]

Equation (6) holds at any carbon content within the model of independent sites. To recover \(R\), let \(x_{\rm N}\) and \(x_{\rm Ga}\) be the fractions of nitrogen and gallium sites that hold carbon in any charge state. Then \(P(\mathrm{N})=1-x_{\rm N}\) and \(P(\mathrm{Ga})=1-x_{\rm Ga}\). The two sublattices have equal site density, so \(R=P(\mathrm{C_N^-})/P(\mathrm{C_{Ga}^+})\), and

\[
R=\frac{1-x_{\rm N}}{1-x_{\rm Ga}}\,e^{(2E_F-W)/kT}.
\tag{7}
\]

For dilute carbon the prefactor tends to one and (1) follows. At high filling the prefactor depends on \(\mu_{\rm C}\), so it is the quotient of odds in (6), and not the plain ratio, that stays independent of carbon supply.

Equation (6) was tested by summing over every microstate of a small crystal with three gallium and three nitrogen sites, neutral carbon included, at \(T=1300\) K and \(W=3.20\) eV. The Fermi level took the values 0.7, 1.2, 1.7 and 2.2 eV, and \(\mu_{\rm C}\) was varied over 2.4 eV. The odds quotient agreed with (6) to one part in \(10^8\) throughout. At \(E_F=1.7\) eV and the largest \(\mu_{\rm C}\), carbon filled a fraction 0.291 of the gallium sites, which is far from dilute.

### Second derivation: a crystal closed to carbon

Now let the crystal contain a fixed number \(K\le M\) of carbon atoms. They may change sublattice but cannot leave. Gallium, nitrogen and electrons are still exchanged with reservoirs. No carbon reservoir exists, so no carbon chemical potential can enter.

The change of sublattice is the reaction

\[
\mathrm{C_{Ga}^+}+\mathrm{N_N}+\mathrm{Ga_{res}}+2e^-
\longrightarrow
\mathrm{C_N^-}+\mathrm{Ga_{Ga}}+\mathrm{N_{res}} .
\tag{8}
\]

A carbon atom leaves a gallium site, which a gallium atom from the reservoir fills. The carbon enters a nitrogen site, and the displaced nitrogen atom goes to its reservoir. Carbon appears once on each side. The charge of the centre changes from \(+1\) to \(-1\), which takes two electrons.

Take first the case in which all carbon is charged, with \(j\) atoms on nitrogen sites and \(K-j\) on gallium sites. Then \(M-j\) nitrogen atoms and \(M-K+j\) gallium atoms remain, and \(n_e=j-(K-j)=2j-K\). The cost of one such arrangement is

\[
\begin{aligned}
\Phi(j)={}&jE_A+(K-j)E_D+(M-j)(E_{\rm N}-\mu_{\rm N})\\
&+(M-K+j)(E_{\rm Ga}-\mu_{\rm Ga})-(2j-K)E_F .
\end{aligned}
\]

Raising \(j\) by one changes the five terms by \(E_A\), \(-E_D\), \(-(E_{\rm N}-\mu_{\rm N})\), \(E_{\rm Ga}-\mu_{\rm Ga}\) and \(-2E_F\). Their sum is

\[
\Phi(j+1)-\Phi(j)=W-2E_F .
\tag{9}
\]

The number of arrangements with given \(j\) is \(\binom{M}{j}\binom{M}{K-j}\). From the definition of the binomial coefficient,

\[
\frac{\binom{M}{j+1}}{\binom{M}{j}}=\frac{M-j}{j+1},
\qquad
\frac{\binom{M}{K-j-1}}{\binom{M}{K-j}}=\frac{K-j}{M-K+j+1}.
\]

With the abbreviation \(r=e^{(2E_F-W)/kT}\), the probabilities \(P(j)\) obey

\[
(j+1)(M-K+j+1)\,P(j+1)=r\,(K-j)(M-j)\,P(j).
\tag{10}
\]

Write \(n_A\) and \(n_D\) for the numbers of acceptors and donors. On the left, where \(n_A=j+1\) and \(n_D=K-j-1\), the prefactor is \(n_A(M-n_D)\). On the right, where \(n_A=j\) and \(n_D=K-j\), it is \(n_D(M-n_A)\). Sum (10) over \(j\) from 0 to \(K-1\). The missing term on the left has \(n_A=0\) and the missing term on the right has \(n_D=0\), so both vanish and the sums are full averages:

\[
\langle n_A(M-n_D)\rangle=r\,\langle n_D(M-n_A)\rangle .
\tag{11}
\]

The ratio of mean numbers can now be bounded. Both \(n_A\) and \(n_D\) lie between 0 and \(K\), so each factor in parentheses lies between \(M-K\) and \(M\). Replacing the left factor by its upper limit and the right one by its lower limit gives \(M\langle n_A\rangle\ge r(M-K)\langle n_D\rangle\). The opposite choice gives \((M-K)\langle n_A\rangle\le rM\langle n_D\rangle\). Hence

\[
r\left(1-\frac KM\right)\le\frac{\langle n_A\rangle}{\langle n_D\rangle}\le\frac{r}{1-K/M}.
\tag{12}
\]

When \(K/M\) is small the ratio is \(r\), which is (1), whatever the number of carbon atoms.

Neutral carbon does not spoil the argument. Choose a microstate, one of its \(\mathrm{C_N^-}\) centres and one gallium site holding a host atom. Undoing reaction (8) with this pair of sites produces one microstate with a chosen \(\mathrm{C_{Ga}^+}\) and a chosen host nitrogen site, and the step can be reversed. The weights of the two microstates differ by the factor \(r\). Summing over all choices gives (11), with \(M-n_D\) and \(M-n_A\) replaced by the numbers of host gallium and host nitrogen atoms.

An example shows the size of the correction. For \(M=200\,000\), \(T=1300\) K, \(E_F=1.65\) eV and \(W=3.20\) eV, equation (1) gives \(R=2.4416\). The explicit sum over \(j\) gives 2.4415 for 20 carbon atoms, 2.4406 for 200 and 2.4314 for 2000. In the last case \(K/M=0.01\), and the shift of 0.4 % lies inside the bound (12). It is also the shift expected from (7): there \(x_{\rm N}=0.0071\) and \(x_{\rm Ga}=0.0029\), and the prefactor is 0.9958.

### What each derivation assumes

Both derivations use additive site energies, a given Fermi level, and exchange of gallium and nitrogen with reservoirs. They differ in how carbon reaches equilibrium.

The first requires each sublattice to be in equilibrium with a common carbon source. No direct passage of carbon between sublattices is needed, since the source connects them. In return, (4) and (5) give the concentration of each centre and not just the quotient. If the source supplies the two sublattices at different effective chemical potentials, the terms in \(\mu_{\rm C}\) no longer cancel and (1) fails.

The second requires carbon to pass between sublattices, but the total carbon content may have any origin. It may have been set by a gas flow far from equilibrium with the solid. The derivation then gives the division of this carbon, and it cannot say how much there is.

The cancellation of \(\mu_{\rm C}\) in the first derivation and its absence from the second express the same fact: reaction (8) conserves carbon. The factor 2 likewise has one origin in both, the difference of two elementary charges between the centres.

## Part two: neutral centres, charge neutrality and a buffer layer

### Symbols and results carried over

\(R\) is the density of \(\mathrm{C_N^-}\) divided by that of \(\mathrm{C_{Ga}^+}\). \(E_F\) is measured from the valence edge, \(\mu_{\rm C}\) is the carbon chemical potential, and \(W\) is the free energy of moving one carbon atom from a gallium to a nitrogen site when \(E_F=0\). For dilute, non-interacting centres part one gave

\[
R=e^{(2E_F-W)/kT}.
\]

It also gave formation free energies \(G_A\) and \(G_D\), both containing \(-\mu_{\rm C}\), with \(-E_F\) in the first and \(+E_F\) in the second. In this part \(A\) and \(D\) are the densities of the charged acceptors and donors, \(A_0\) and \(D_0\) those of their neutral states, and \(n\) and \(p\) those of electrons and holes.

### The nitrogen supply

\(W\) contains \(\mu_{\rm N}-\mu_{\rm Ga}\). If the crystal is in equilibrium with both reservoirs, \(\mu_{\rm Ga}+\mu_{\rm N}=\mu_{\rm GaN}\), the free energy per formula unit. Then \(\mu_{\rm N}-\mu_{\rm Ga}=2\mu_{\rm N}-\mu_{\rm GaN}\), and at fixed \(T\) and \(E_F\)

\[
R\propto e^{-2\mu_{\rm N}/kT}.
\]

In equilibrium with nitrogen gas, \(2\mu_{\rm N}=\mu_{\rm N_2}\). For an ideal gas this is a constant plus \(kT\ln p_{\rm N_2}\), so \(R\propto1/p_{\rm N_2}\). Ample nitrogen competes with carbon for nitrogen sites, and at fixed \(E_F\) tenfold pressure lowers \(R\) tenfold. Where carbon itself sets \(E_F\) through charge neutrality, the change can be much smaller.

### Where the factor 2 is lost

Let \(\varepsilon_A\) be the level at which \(\mathrm{C_N}\) changes between neutral and negative, and \(\varepsilon_D\) the level at which \(\mathrm{C_{Ga}}\) changes between positive and neutral. The neutral states have degeneracies \(g_A\) and \(g_D\). A neutral acceptor has returned one electron to the reservoir, and a neutral donor has taken one up, so

\[
\frac{A_0}{A}=g_Ae^{(\varepsilon_A-E_F)/kT}\equiv a,
\qquad
\frac{D_0}{D}=g_De^{(E_F-\varepsilon_D)/kT}\equiv d .
\]

The ratio of all carbon on nitrogen sites to all carbon on gallium sites is \(R_{\rm tot}=R(1+a)/(1+d)\). Put \(\eta=E_F/kT\). Since \(da/d\eta=-a\) and \(dd/d\eta=+d\),

\[
\frac{d\ln R_{\rm tot}}{d\eta}
=2-\frac{a}{1+a}-\frac{d}{1+d}
=\frac{1}{1+d}+\frac{1}{1+a}.
\tag{13}
\]

The term \(1/(1+d)\) is the mean charge of carbon on gallium sites, and \(-1/(1+a)\) is that on nitrogen sites. The slope is thus the difference of the mean charges. It is close to 2 when \(E_F\) lies several \(kT\) above \(\varepsilon_A\) and several \(kT\) below \(\varepsilon_D\).

With \(\varepsilon_A=0.9\) eV and \(g_A=4\), setting \(E_F=\varepsilon_A\) gives \(a=4\), and the slope is \(1+1/5=1.2\). At 1300 K it is 1.992 at \(E_F=1.6\) eV. At 2.7 eV, close to a donor level at 2.77 eV with \(g_D=2\), it falls to 1.483.

For dilute carbon at fixed Fermi level, temperature and \(\mu_{\rm N}-\mu_{\rm Ga}\), the charged ratio \(R\) does not depend on the carbon supply, and the factor 2 in its Fermi-level dependence is reduced only when neutral centres are counted as well. It remains to find the Fermi level from charge neutrality when carbon itself shifts it, and to apply the result to a carbon-doped buffer layer.

Numerical values quoted here were computed with a short program.
